\section*{Amplitude distribution of random telegraph noise after a single-pole filter}

\section*{The problem}

A single electron trap in the gate oxide of a small transistor is either empty or filled. Filling it shifts the threshold voltage by a step $\Delta V$, so the transistor shows a two-level signal, which is recorded through an amplifier of finite bandwidth. The problem is to find how the recorded level is distributed, and what it tells about the trap.

Let $s(t)=0$ for the empty trap and $s(t)=1$ for the filled one. An empty trap captures an electron with constant probability per unit time $a=1/\tau_c$, and a filled trap emits it with constant probability per unit time $b=1/\tau_e$. The dwell times are therefore independent and exponential, with means $\tau_c$ and $\tau_e$. The filter has one real pole and unit gain at zero frequency:
\begin{equation}
\frac{dy}{dt}=\gamma\,(s-y),\qquad \gamma=2\pi f_c ,
\label{filter}
\end{equation}
where $f_c$ is its half-power frequency. The recorded voltage, measured from the empty level, is $v=\Delta V\,y$. ``Amplitude'' means this instantaneous level, not the height of the step. The rates are constant, no other noise is added, and the switching has run long enough to be stationary.

\section*{(a) Where can the output go, and does it remember its start?}

\textbf{Solution.} Multiply (\ref{filter}) by $e^{\gamma t}$ to get $d(ye^{\gamma t})/dt=\gamma s\,e^{\gamma t}$. Between two switches $s$ is constant, and integration from $0$ to $t$ gives
\begin{equation}
y(t)=s+(y_0-s)\,e^{-\gamma t}.
\label{relax}
\end{equation}
The output creeps towards 1 while the trap is filled and towards 0 while it is empty. Once in $[0,1]$ it stays there.

Two outputs driven by the same $s(t)$ from different starting values have a difference $D$ that obeys $dD/dt=-\gamma D$, so it dies as $e^{-\gamma t}$. With the start moved to the remote past,
\begin{equation}
y(t)=\gamma\int_0^\infty e^{-\gamma u}\,s(t-u)\,du .
\end{equation}
A stationary $s$ thus gives one stationary distribution of $y$. The value $y=0$ would need a trap that had been empty throughout the past, which has probability zero. The same holds for $y=1$, so no finite probability sits on either end.

\section*{(b) Write the balance of probability}

\textbf{Solution.} Let $p_1(y)\,dy$ be the probability that the trap is filled and the output lies in $dy$, and let $p_0(y)\,dy$ be the same for the empty trap. By (\ref{filter}) the output moves with velocity $\gamma(1-y)$ in the filled state and $-\gamma y$ in the empty state. Probability therefore flows along $y$ with the currents $\gamma(1-y)p_1$ and $-\gamma y\,p_0$. A switch changes $s$ but leaves $y$ where it is, because (\ref{filter}) gives $y$ a finite velocity. It moves probability from $p_0$ to $p_1$ at the rate $a\,p_0$ and back at the rate $b\,p_1$. In the stationary state the gains and losses in each cell cancel:
\begin{align}
0&=-\frac{d}{dy}\bigl[\gamma(1-y)p_1\bigr]+a\,p_0-b\,p_1, \label{bal1}\\
0&=+\frac{d}{dy}\bigl[\gamma y\,p_0\bigr]-a\,p_0+b\,p_1. \label{bal0}
\end{align}

\section*{(c) Solve for the density of the output}

\textbf{Solution.} The sum of (\ref{bal1}) and (\ref{bal0}) says that the total current $J=\gamma(1-y)p_1-\gamma y\,p_0$ does not depend on $y$. Its value follows from stationarity. The probability of finding the output above a level $y$ changes at the rate $J(y)$, since nothing leaves through the upper end. That probability is constant, so $J=0$ and
\begin{equation}
(1-y)\,p_1=y\,p_0 .
\end{equation}
Let $p=p_0+p_1$ be the density of $y$ irrespective of the trap state. Inserting $p_0=p-p_1$ gives $(1-y)p_1=yp-yp_1$, hence
\begin{equation}
p_1=y\,p,\qquad p_0=(1-y)\,p .
\label{split}
\end{equation}
Given an output $y$, the probability that the trap is filled is $y$ itself.

Put (\ref{split}) into (\ref{bal1}), divide by $\gamma$, and define
\begin{equation}
\alpha=\frac{a}{\gamma},\qquad \beta=\frac{b}{\gamma},\qquad g=y(1-y)\,p .
\end{equation}
Since $(1-y)p=g/y$ and $yp=g/(1-y)$, the balance becomes
\begin{equation}
\frac{g'}{g}=\frac{\alpha}{y}-\frac{\beta}{1-y}.
\end{equation}
Integration gives $\ln g=\alpha\ln y+\beta\ln(1-y)+\text{const}$. Division of $g$ by $y(1-y)$ lowers each exponent by one:
\begin{equation}
p(y)=\frac{y^{\alpha-1}(1-y)^{\beta-1}}{B(\alpha,\beta)},\qquad
B(\alpha,\beta)=\int_0^1 y^{\alpha-1}(1-y)^{\beta-1}dy .
\label{beta}
\end{equation}
The integral is finite because $\alpha,\beta>0$. This is the beta distribution. Its parameters are the switching rates divided by the filter rate, and the exponents are these ratios minus one.

The exponent at the lower end has a direct meaning. To fall below a small $\varepsilon$, the output must relax for a time of about $\gamma^{-1}\ln(1/\varepsilon)$ with the trap empty. The trap stays empty that long with probability $e^{-a\gamma^{-1}\ln(1/\varepsilon)}=\varepsilon^{\alpha}$. A probability that scales as $\varepsilon^\alpha$ has a density that scales as $\varepsilon^{\alpha-1}$.

\section*{(d) Confirm the result without assuming a density}

Part (c) took for granted that smooth densities exist. Find the moments $M_n=E[y^n]$ directly, and show that they settle the matter.

\textbf{Solution.} Let $S_n=E[s\,y^n]$. Stationarity of $E[y^n]$ for $n\ge1$ gives
\begin{equation}
0=n\gamma\,E[y^{n-1}(s-y)]\quad\Rightarrow\quad S_{n-1}=M_n .
\label{m1}
\end{equation}
The average $E[s\,y^n]$ changes through the motion of $y$ and through switching. The motion contributes $n\gamma E[s\,y^{n-1}(s-y)]=n\gamma(S_{n-1}-S_n)$, because $s^2=s$. Captures add $aE[(1-s)y^n]$ and emissions remove $bE[s\,y^n]$. Hence
\begin{equation}
0=n\gamma(S_{n-1}-S_n)+a(M_n-S_n)-b\,S_n .
\end{equation}
With $S_{n-1}=M_n$ and $S_n=M_{n+1}$ from (\ref{m1}), this reads $(n\gamma+a)M_n=(n\gamma+a+b)M_{n+1}$, or
\begin{equation}
M_{n+1}=\frac{\alpha+n}{\alpha+\beta+n}\,M_n,\qquad M_0=1 .
\label{rec}
\end{equation}
For $n=0$ the motion term is absent and the same formula holds.

The moments of (\ref{beta}) are $B(\alpha+n,\beta)/B(\alpha,\beta)$. To compare them, integrate the derivative of $y^{\alpha}(1-y)^{\beta}$ over $[0,1]$. The end values vanish, so $0=\alpha B(\alpha,\beta+1)-\beta B(\alpha+1,\beta)$. Also $B(\alpha,\beta+1)+B(\alpha+1,\beta)=B(\alpha,\beta)$, since $(1-y)+y=1$. Eliminating $B(\alpha,\beta+1)$ gives
\begin{equation}
B(\alpha+1,\beta)=\frac{\alpha}{\alpha+\beta}\,B(\alpha,\beta).
\end{equation}
With $\alpha$ replaced by $\alpha+n$ this is the recursion (\ref{rec}), so all moments agree. On $[0,1]$ every continuous function is a uniform limit of polynomials. Equal moments therefore mean equal averages of every continuous function, and hence equal distributions.

\section*{(e) Find the mean, the spread and the apparent step, and recover the rates}

\textbf{Solution.} Write $N=\alpha+\beta$. From (\ref{rec}), the mean is $\mu=M_1=\alpha/N=a/(a+b)$, the fraction of time for which the trap is filled. The filter does not change it. The second moment is $M_2=\mu(\alpha+1)/(N+1)$, so
\begin{equation}
\sigma^2=\mu\left[\frac{\alpha+1}{N+1}-\frac{\alpha}{N}\right]
=\mu\,\frac{N-\alpha}{N(N+1)}=\frac{\mu(1-\mu)}{N+1},
\label{var}
\end{equation}
because $(N-\alpha)/N=1-\mu$. The unfiltered variance $\mu(1-\mu)$ is reduced by the factor $1/(1+N)$.

By (\ref{split}), the density given a filled trap is proportional to $y^{\alpha}(1-y)^{\beta-1}$, a beta law with parameters $(\alpha+1,\beta)$. Given an empty trap the parameters are $(\alpha,\beta+1)$. The mean of a beta law is its first parameter divided by the sum of both, so
\begin{equation}
E[y|1]-E[y|0]=\frac{\alpha+1}{N+1}-\frac{\alpha}{N+1}=\frac{1}{1+N}.
\label{step}
\end{equation}
The average levels of the two trap states are thus separated by $\Delta V/(1+N)$. This is less than the true step, because the output lags behind each switch.

Equation (\ref{var}) can be inverted:
\begin{equation}
N=\frac{\mu(1-\mu)}{\sigma^2}-1,\qquad
\tau_c=\frac{1}{\gamma\mu N},\qquad \tau_e=\frac{1}{\gamma(1-\mu)N}.
\label{inv}
\end{equation}
If $\gamma$ and the two end levels are known, the mean and variance of a filtered record give both time constants.

\section*{(f) Describe the shapes and the two limits}

\textbf{Solution.} The logarithmic slope of the density is
\begin{equation}
\frac{p'}{p}=\frac{\alpha-1}{y}-\frac{\beta-1}{1-y}.
\end{equation}
If $\alpha,\beta<1$, it is negative near 0 and positive near 1, and the density diverges at both ends. If $\alpha<1<\beta$, both terms are negative: the density falls throughout, from a divergence at the empty level to zero at the filled level. If $\alpha,\beta>1$, there is a single maximum at $y=(\alpha-1)/(N-2)$. For $\alpha=\beta=1$ the density is uniform.

\emph{Fast filter.} Let $\gamma\to\infty$ at fixed $a$ and $b$, so that $N\to0$. From (\ref{var}),
\begin{equation}
E[y(1-y)]=\mu-\mu^2-\sigma^2=\mu(1-\mu)\,\frac{N}{N+1}\to0 .
\end{equation}
As $y(1-y)\ge0$, the output must be concentrated at 0 and 1, with weights $1-\mu$ and $\mu$. The two-level signal returns.

\emph{Slow filter.} Let $\gamma\to0$, so that $N\to\infty$ at fixed $\mu$. The maximum moves to $\mu$, where
\begin{equation}
\frac{d^2\ln p}{dy^2}\simeq-N\left[\frac{\mu}{\mu^2}+\frac{1-\mu}{(1-\mu)^2}\right]=-\frac{N}{\mu(1-\mu)} .
\end{equation}
The width is of order $N^{-1/2}$. The cubic term of $\ln p$ is then of order $N\cdot N^{-3/2}$ and vanishes. The limit is a Gaussian of variance $\mu(1-\mu)/N$, as expected for an average over many switches.

\section*{(g) Evaluate a small silicon transistor with three filters}

Take a gate of $100\times40$ nm on 2 nm of SiO$_2$ (relative permittivity 3.9), with $\tau_c=4$ ms and $\tau_e=1.5$ ms at 300 K. Compare filters of 1 kHz, 100 Hz and 10 Hz, with the trap unchanged.

\textbf{Solution.} The gate capacitance is $C=69.1$ aF. One electron at the channel interface, spread evenly over the gate area, shifts the threshold by $\Delta V=e/C=2.32$ mV. The rates are $a=250$ and $b=666.7\ \mathrm{s^{-1}}$, so $\mu=250/916.7=0.273$ and the mean signal is 0.633 mV for every filter.

At 100 Hz, $\gamma=628.3\ \mathrm{s^{-1}}$, which gives $\alpha=250/628.3=0.398$, $\beta=666.7/628.3=1.061$ and $N=1.459$. The standard deviation is $2.32\sqrt{0.273\times0.727/2.459}=0.66$ mV, and the apparent step is $2.32/2.459=0.94$ mV. The three cases are:

\begin{center}
\begin{tabular}{lccc}
$f_c$ & 1 kHz & 100 Hz & 10 Hz\\ \hline
$\alpha$ & 0.040 & 0.398 & 3.98\\
$\beta$ & 0.106 & 1.061 & 10.61\\
standard deviation (mV) & 0.965 & 0.659 & 0.262\\
apparent step (mV) & 2.02 & 0.94 & 0.15\\
time share, $y<0.1$ & 0.670 & 0.412 & 0.041\\
time share, $y>0.9$ & 0.217 & 0.035 & 0.000
\end{tabular}
\end{center}

At 1 kHz the density has a peak at each end. These peaks lie at the true levels, but the apparent step, which is the difference of the average levels in the two trap states, is already 13\% below the true one. At 100 Hz $\beta$ has just passed one, so the peak at the filled level is gone: a histogram shows one peak, although the trap has two states. At 10 Hz the single maximum lies at $y=0.237$, or 0.55 mV, somewhat below the mean.

The beta laws were tested against simulated trajectories that follow (\ref{relax}) between random switches, with 2000 records of 400 capture--emission cycles for each filter. The fractions of time below $y=0.1,0.2,\dots,0.9$, overall and for each trap state, differ from the beta laws by at most 0.0028, where 0.006 was allowed for sampling. Equation (\ref{inv}), applied to the simulated means and variances, returns $\tau_c$ between 3.998 and 4.006 ms and $\tau_e$ between 1.499 and 1.508 ms. These records are free of added noise, and their end levels are known. Both conditions matter. Independent noise of zero mean adds its own variance to $\sigma^2$, so (\ref{inv}) then gives too small an $N$ and too long time constants. Added noise of 0.23 mV rms makes them 73\% too long at 1 kHz and 22\% too long at 100 Hz, and 0.4 mV at 1 kHz makes $N$ negative. Errors in the end levels matter most for a fast filter, where $N$ is the small difference of two nearly equal numbers: at 1 kHz, a step taken 1\% too small in (\ref{inv}), with the empty level right, makes $\tau_c$ and $\tau_e$ come out 11\% and 13\% too long. An empty level placed too high by 1\% of the step, with the filled level right, makes them 44\% and 39\% too long. With a slow filter the sensitivity is smaller, but the end levels must then be known from elsewhere: at 10 Hz the output practically never comes near the filled level.

\section*{(h) What does a real device change?}

Size the neglected effects for the 100 Hz filter, unless another is named.

\textbf{Solution.} \emph{Temperature.} Suppose both rates are thermally activated with 0.6 eV, a rough value. They then change by 7.7\% per kelvin at 300 K and are 43 times larger at 358 K. With the filter held fixed, $\alpha=17.1$ and $\beta=45.6$: the density becomes a narrow single peak, and the apparent step shrinks to $2.32/63.7=0.036$ mV. The 1 kHz filter, which shows two peaks at 300 K, has $\alpha=1.71$ and $\beta=4.56$ at 358 K, so it too then shows a single peak. A bandwidth adequate at room temperature can thus hide the same trap in a hot circuit.

\emph{Dwell times.} If each dwell consists of two successive exponential stages with the same total mean, the variance is 0.753 of the beta value. Equation (\ref{inv}) would then give $N=2.459/0.753-1=2.27$ instead of 1.459, and both time constants would come out too short by the factor 0.64. The beta law with these parameters needs exponential dwells, not merely the right mean times.

\emph{A second pole.} Let an amplifier with a 10 kHz pole follow, $dz/dt=\gamma_2(y-z)$. Then $dz/dt$ is the filtered version of $dy/dt$, whose magnitude never exceeds $\gamma$. Once the start is forgotten, $|y-z|=|dz/dt|/\gamma_2\le\gamma/\gamma_2$. This bound is 1\% of the step at 100 Hz and 10\% at 1 kHz. The largest deviations found in simulated records were 0.95\% and 7.7\%.

\emph{Other traps.} A trap with occupation $f$ and relaxation time $\tau$ has the one-sided spectrum $4\Delta V^2f(1-f)\tau/[1+(2\pi\nu\tau)^2]$ at frequency $\nu$. For traps uniform in energy, $\int f(1-f)\,dE=kT$. Suppose first that the traps exchange electrons with the channel only. If $\tau$ grows by a factor $e$ per tunnelling length $\lambda$ of depth, the sum over depth is an integral over $\lambda\,d\ln\tau$ and yields $1/\nu$. With $n_t$ traps per volume and energy and gate area $A$, the variance between 0.01 Hz (a 100 s record) and 100 Hz is $\Delta V^2\,n_tkT\lambda A\ln10^4$. For $n_t=10^{17}\ \mathrm{cm^{-3}eV^{-1}}$ and $\lambda=0.1$ nm, both rough, the root is 0.23 mV. This is an average over many devices. The mean number of such traps within an energy window of $4kT$ is 0.038, so most devices have none, and a few have a second two-level signal. The sum uses the full $\Delta V$ at every depth, so for exchange with the channel only, 0.23 mV is an upper estimate for these values of $n_t$ and $\lambda$ and for charge spread evenly over the gate. If $\tau$ is 1 $\mu$s at the channel interface, for example, and the step falls linearly to zero at the gate, the root is about 0.10 mV. In a real 2 nm oxide, however, a trap near the gate exchanges electrons with the gate as well. If that exchange follows the same law, the slowest traps lie in the middle of the oxide, with $\tau=\tfrac12 e^{10}\ \mu\mathrm{s}\approx11$ ms. The $1/\nu$ spectrum then does not reach down to 0.01 Hz, and a gate bias can add noise from traps that fill from one side and empty to the other. The value 0.23 mV is therefore a rough size, not a bound for a real device.

\emph{Smaller errors.} White channel noise of density $4kT/g_m$ passes the filter with bandwidth $\int_0^\infty d\nu/[1+(2\pi\nu/\gamma)^2]=\gamma/4$. For $g_m=50\ \mu$S it adds 0.23 $\mu$V rms, which rounds off the divergence at the empty level on that scale. Correlations of $s$ decay as $e^{-(a+b)t}$, so the mean over a long time $T_r$ has variance $2\mu(1-\mu)\Delta V^2/[(a+b)T_r]$. For 100 s the error is 4.8 $\mu$V.

\emph{The real case.} The parameters are rough values for a small silicon transistor, not those of a particular device. Trap time constants spread over many decades and depend on gate bias, so milliseconds are one possibility among many. Two assumptions enter $\Delta V$. The trap was placed at the channel interface; at a depth $d$ in an oxide of thickness $h$ its step is smaller by the factor $1-d/h$. The charge was also spread evenly over the gate area: where the channel current is crowded into narrow paths, a trap above such a path acts more strongly. A factor of three, taken as an illustration, would raise the step to 7.0 mV. Both effects rescale the voltage axis and leave the law for $y$ intact. Temperature, in contrast, changes the parameters $\alpha$ and $\beta$ of that law, and with non-exponential dwells the law derived here no longer holds. With exponential dwells, the density peaks at both true levels only if the filter rate exceeds each switching rate at every temperature of use, and added noise must be small enough to leave the peaks visible. For other dwell laws the argument at the end of (c) shows that the decay rate of the long-dwell tail takes the place of the mean rate. Two-stage dwells with both mean rates at $0.8\gamma$ give no peak at either end, while dwells that mix short and rare long stays can give both peaks at mean rates above $\gamma$. The difference of the average levels in the two trap states is a stricter matter: for exponential dwells, by (\ref{step}), it falls short of the true step by the fraction $N/(1+N)$, which is small only if the filter rate is well above the sum of the switching rates. The numerical output lists the inputs and most of the results.

\section*{Values computed for the example and the checks}
\begin{verbatim}
gate width, length, oxide: 100, 40, 2.0 nm
oxide relative permittivity: 3.9
gate capacitance: 69.06 aF
unfiltered step e/C: 2.320 mV
capture, emission times: 4.00, 1.50 ms
capture, emission rates: 250.0, 666.7 1/s
filled fraction: 0.2727; mean signal: 0.633 mV
second amplifier pole: 10 kHz
FILTER 1000 Hz: gamma = 6283.2 1/s
  alpha, beta: 0.0398, 0.1061
  exponents alpha-1, beta-1: -0.9602, -0.8939
  standard deviation: 0.965 mV
  time share y<0.1, middle, y>0.9: 0.6702, 0.1128, 0.2170
  apparent step (conditional means): 2.025 mV
  largest CDF error all, filled, empty: 0.0002, 0.0000, 0.0000
  recovered capture, emission: 3.998, 1.500 ms
  second pole: bound 0.1000, seen 0.0774 of step
FILTER 100 Hz: gamma = 628.3 1/s
  alpha, beta: 0.3979, 1.0610
  exponents alpha-1, beta-1: -0.6021, 0.0610
  standard deviation: 0.659 mV
  time share y<0.1, middle, y>0.9: 0.4116, 0.5537, 0.0347
  apparent step (conditional means): 0.943 mV
  largest CDF error all, filled, empty: 0.0001, 0.0005, 0.0002
  recovered capture, emission: 3.999, 1.499 ms
  second pole: bound 0.0100, seen 0.0095 of step
FILTER 10 Hz: gamma = 62.8 1/s
  alpha, beta: 3.9789, 10.6103
  exponents alpha-1, beta-1: 2.9789, 9.6103
  standard deviation: 0.262 mV
  time share y<0.1, middle, y>0.9: 0.0411, 0.9589, 0.0000
  apparent step (conditional means): 0.149 mV
  most probable y: 0.2366; signal 0.549 mV
  largest CDF error all, filled, empty: 0.0025, 0.0028, 0.0022
  recovered capture, emission: 4.006, 1.508 ms
  second pole: bound 0.0010, seen 0.0010 of step
NEGLECTED EFFECTS, 100 Hz filter
  assumed activation energy of both rates: 0.60 eV
  rate change at 300 K: 7.74 % per K
  rates at 358 K: times 43.0; alpha, beta 17.09, 45.58
  two-stage dwells: variance / beta variance = 0.7531
  trap density: 1.0e+17 1/(cm3 eV); tunnel length 0.1 nm
  other traps, ensemble rms: 0.226 mV
  mean number of other traps in 4kT window: 0.0381
  channel thermal noise at 50 uS: 0.228 uV rms
  error of mean in 100 s record: 4.83 uV
  step if current crowding multiplies it by 3: 6.96 mV
\end{verbatim}
